\section*{Trap cross sections from trapped charge by regularized nonnegative least squares}

\section{What fails without constraints}

A smooth curve of trapped charge against injected fluence can be fitted closely by a distribution of traps that cannot exist. In the example below, least squares with the smoothing chosen for the constrained fit, but no sign constraint, gives a lowest weight equal to $-0.31$ times the highest: a negative density of traps. Positivity removes that fault but leaves another. Two species with nearby capture cross sections produce almost the same curve as one broad distribution, so a single peak in the answer does not prove a single species. An implementation therefore needs a constrained solver, a rule for the smoothing, and a measured resolution.

\section{Model and data}

Let $F=\int J\,dt/q$ be the number of injected electrons per area, with $J$ the magnitude of the current density and $q>0$ the elementary charge. Species $j$ has areal density $w_j$, cross section $\sigma_j$ and filled density $n_j$. Capture at the rate $(J/q)\sigma_j(w_j-n_j)$, without emission or creation of traps, gives
\begin{equation}
\frac{dn_j}{dF}=\sigma_j(w_j-n_j),\qquad n_j(0)=0 .
\end{equation}
The empty density $w_j-n_j$ decays as $e^{-\sigma_jF}$, so
\begin{equation}
n(F)=\sum_j w_j\left(1-e^{-\sigma_jF}\right),\qquad w_j\ge0. \label{model}
\end{equation}

The measured quantity is the magnitude $V$ of the midgap voltage shift. Measure $x$ from the gate, with the silicon at $x=t_{\rm ox}$, and let $\nu(x)$ be the trapped electron density per volume. At fixed silicon surface potential the field at the silicon is unchanged, so Gauss's law gives a field change of magnitude $(q/\varepsilon)\int_x^{t_{\rm ox}}\nu(x')dx'$ at $x$. Integrating over the oxide and exchanging the order of integration,
\begin{equation}
V=\frac q\varepsilon\int_0^{t_{\rm ox}}x'\nu(x')\,dx'=\frac{q\,n\,\bar x}{\varepsilon},
\end{equation}
where $\bar x$ is the charge centroid. Hence $n=\varepsilon V/(q\bar x)$. This assumes one constant centroid for all species. A common error in $\bar x$ rescales all densities and leaves the cross sections alone; different centroids also distort the ratio of densities.

Take $m$ fluences $F_i$, equally spaced in $\ln F$ by $\Delta$, and $p$ nodes $\sigma_j$, equally spaced in $\ln\sigma$ by $h$. The data $d_i$ carry independent Gaussian noise of known standard deviation $s$. Define
\begin{equation}
A_{ij}=\frac{1-e^{-\sigma_jF_i}}{s},\qquad b_i=\frac{d_i}{s},\qquad \chi^2(w)=|Aw-b|^2 .
\end{equation}

\section{How much information the curve keeps}

Write $x=\ln F$ and $y=\ln\sigma$ from here on, let $g(y)$ be the trap density per unit $y$, and set $f(u)=1-\exp(-e^u)$. Then $n(x)=\int g(y)f(x+y)\,dy$. Its slope contains $k(u)=f'(u)=\exp(u-e^u)$. With $\hat a(\omega)=\int a(x)e^{-i\omega x}dx$, the substitution $u=x+y$ gives
\begin{equation}
\widehat{n'}(\omega)=\hat g(-\omega)\,\hat k(\omega).
\end{equation}
Setting $\tau=e^u$, so that $du=d\tau/\tau$,
\begin{equation}
\hat k(\omega)=\int_0^\infty \tau^{-i\omega}e^{-\tau}d\tau=\Gamma(1-i\omega).
\end{equation}
The recurrence and reflection formulas of the gamma function then give
\begin{equation}
|\hat k|^2=\Gamma(1+i\omega)\Gamma(1-i\omega)
=i\omega\,\frac{\pi}{\sin(i\pi\omega)}=\frac{\pi\omega}{\sinh\pi\omega}.
\end{equation}
Differentiation multiplies a transform by $i\omega$. For $\omega>0$ and an unlimited fluence window,
\begin{equation}
|\hat n(\omega)|=|\hat g(-\omega)|\sqrt{\frac{\pi}{\omega\sinh\pi\omega}}
\simeq|\hat g(-\omega)|\sqrt{\frac{2\pi}{\omega}}\,e^{-\pi\omega/2},
\end{equation}
the last form holding for $\pi\omega\gg1$. Fine structure in $\ln\sigma$ is suppressed exponentially.

The noise transform $\Delta\sum_i\eta_ie^{-i\omega x_i}$ has variance $\Delta^2ms^2$, because the noise terms are independent. A total density $N$ therefore meets the noise at a frequency $\omega_c$ given by
\begin{equation}
N\sqrt{\frac{\pi}{\omega_c\sinh\pi\omega_c}}=s\Delta\sqrt m. \label{cutoff}
\end{equation}
Two equal species separated by $D$ in $\ln\sigma$ have $|\hat g|=N|\cos(\omega D/2)|$, whose first zero is at $\omega=\pi/D$. Seeing that zero requires roughly $D\gtrsim\pi/\omega_c$. This is an estimate, since a finite window mixes frequencies and positivity adds information.

\section{The constrained problem}

Let $(Lw)_j=w_{j-1}-2w_j+w_{j+1}$ with $w_0=w_{p+1}=0$. Minimize, over $w\ge0$,
\begin{equation}
\Phi(w)=\tfrac12\chi^2(w)+\tfrac12\lambda^2|Lw|^2
=\tfrac12w^THw-c^Tw+\tfrac12|b|^2, \label{objective}
\end{equation}
where $H=A^TA+\lambda^2L^TL$ and $c=A^Tb$. If $Lv=0$, then $v$ is linear in the node index and vanishes at both outer nodes, so $v=0$. Hence $v^THv\ge\lambda^2|Lv|^2>0$ for $v\ne0$ and $\lambda>0$. The objective is strictly convex and grows without bound at large $|w|$, so a minimizer exists and is unique.

Let $r=Hw-c$ be the gradient. A positive weight can move both ways, which requires $r_j=0$; a zero weight can only rise, which requires $r_j\ge0$. These conditions also suffice: for any $v\ge0$,
\begin{equation}
\Phi(v)-\Phi(w)=r^T(v-w)+\tfrac12(v-w)^TH(v-w)\ge0,
\end{equation}
because $r^Tw=0$ and $r^Tv\ge0$.

\subsection{Active-set iteration}

\begin{verbatim}
MINIMIZE(H, c, start):
  w = start;  free = {j : w_j > 0}
  repeat
    while free is not empty:
      solve H[free,free] z = c[free]
      if all z > 0:  w[free] = z;  leave inner loop
      a = min of w_j/(w_j - z_j) over free j with z_j <= 0
      w[free] = w[free] + a (z - w[free])
      set the blocking weights to 0; remove them from free
    r = H w - c
    if r_j >= -tol for all j not free:  return w
    add the j with the most negative r_j to free
\end{verbatim}

The new variable always enters in the right direction. When it is freed, the other free components of $r$ vanish. The step $e=z-w$ on the free set obeys $He=-r$ there, so
\begin{equation}
e^THe=-e_jr_j>0 .
\end{equation}
Since $r_j<0$, $e_j>0$. The other free weights are positive, so the step has nonzero length and $\Phi$ falls. Each completed inner loop gives the minimum for one free set at a strictly lower $\Phi$ than before. No set recurs, and there are finitely many sets, so the iteration ends in exact arithmetic with $\mathrm{tol}=0$.

Rounding can break this argument: a node may be freed and rejected without movement. Such a node should be skipped until another is accepted, with a cap on the number of iterations. Here $\mathrm{tol}=10^{-10}\max_j|c_j|$.

\subsection{Choosing the smoothing}

Let $w_1,w_2$ be the minimizers at $\lambda_1<\lambda_2$, with misfits $\chi_1^2,\chi_2^2$ and roughnesses $R_i=|Lw_i|^2$. Minimality gives
\begin{align}
\chi_1^2+\lambda_1^2R_1&\le\chi_2^2+\lambda_1^2R_2,\\
\chi_2^2+\lambda_2^2R_2&\le\chi_1^2+\lambda_2^2R_1 .
\end{align}
Adding them yields $(\lambda_2^2-\lambda_1^2)(R_2-R_1)\le0$, hence $R_2\le R_1$. The first line then gives $\chi_1^2\le\chi_2^2$. The misfit never falls as $\lambda$ rises, so bisection is safe.

The rule used is
\begin{equation}
\chi^2(\lambda)=\chi^2_{\min}+4, \label{rule}
\end{equation}
with $\chi^2_{\min}$ evaluated at $\lambda=0.01$ for weights in units of $10^{11}\,\mathrm{cm^{-2}}$. If $w$ satisfies this rule, any $v\ge0$ with no larger misfit has $|Lv|^2\ge|Lw|^2$, by the minimality of $w$. The result is thus the smoothest distribution allowed by the chosen misfit.

\begin{verbatim}
RECOVER(A, b):
  w = MINIMIZE at lambda = 0.01;  chi_min = chi2(w)
  lo = -2;  hi = 2.5
  repeat 10 times:
    mid = (lo + hi)/2
    w = MINIMIZE at lambda = 10^mid, started from last w
    if chi2(w) > chi_min + 4:  hi = mid
    else:                      lo = mid
  return w
\end{verbatim}

The number 4 is the nominal excess for fitting two densities and two cross sections in a regular, linearized problem. The nonnegative fit is more flexible than that. Over 16 noisy data sets the truth had a mean excess of 6.8, so the rule smooths less than a rule calibrated to the truth would. Setting $\chi^2=m$ instead can fail outright: in the first data set, with $m=60$, the misfit was already 71.5 at the smallest $\lambda$.

\section{Rejecting one species is easier than splitting two}

Place two equal species, of total density $N$, at $\pm D/2$ about a central $\ln\sigma$. Odd terms of the Taylor series cancel:
\begin{equation}
\frac N2\left[f\!\left(u+\tfrac D2\right)+f\!\left(u-\tfrac D2\right)\right]
=N\left[f+\frac{D^2}{8}f''+\frac{D^4}{384}f''''+\cdots\right].
\end{equation}
A single species with density $N+\alpha$ and shift $\beta$ gives $Nf+\alpha f+N\beta f'$ to first order. It can absorb the parts of $f''$ along $f$ and $f'$, sampled at the measured fluences. Let $P$ project these two directions out. For noise-free pair data, the best one-species fit then has
\begin{equation}
\Delta\chi^2\simeq\left[\frac{ND^2|Pf''|}{8s}\right]^2. \label{detect}
\end{equation}
With noise, the component along $Pf''$ has mean $\sqrt{\Delta\chi^2}$ and unit standard deviation in units of $s$. Three standard deviations mean $\Delta\chi^2=9$, so
\begin{equation}
D_*=\sqrt{\frac{24s}{N|Pf''|}} .
\end{equation}

To this order the data do not say that there are two species. Any narrow distribution of variance $v$ about its mean adds $N(v/2)f''$, and the pair has $v=D^2/4$. Detection measures a width; splitting needs higher derivatives. The two limits also scale differently. At fixed fluences $D_*\propto(s/N)^{1/2}$, whereas for large $\omega_c$ Eq.~(\ref{cutoff}) gives $\omega_c\approx(2/\pi)\ln[N/(s\Delta\sqrt m)]$, apart from a slowly varying logarithm. This logarithmic law belongs to the linear estimate and understates what positivity gives. At equal variance the pair first differs from a smooth symmetric peak in the fourth moment, a term of order $ND^4$, which suggests a splitting threshold $D\propto(s/N)^{1/4}$ for the constrained fit. For noise-free pair data with the parameters and valley rule of the scan below, a grid step $h=0.03$ and $\chi^2=4$, the threshold is $D=1.40$, 0.78, 0.42 and 0.24 at noise levels $s$, $s/10$, $s/100$ and $s/1000$, while $\pi/\omega_c$ is 0.92, 0.66, 0.51 and 0.42. Splitting thus improves more slowly than detection, but as a power of the noise.

\section{Worked example}

The oxide is 50 nm thick with $\varepsilon=3.9\,\varepsilon_0$ and a centroid at 25 nm. Sixty fluences run from $10^{13}$ to $10^{17}\,\mathrm{cm^{-2}}$, the last being an injected charge of 16 mC/cm$^2$. At 1 $\mu$A/cm$^2$ this takes $1.6\times10^4$ s. A voltage noise of 3 mV becomes $s=2.59\times10^9\,\mathrm{cm^{-2}}$. The grid has 81 nodes from $10^{-17}$ to $10^{-13}\,\mathrm{cm^2}$, and neither true cross section lies on a node.

The truth and the recovery over 16 noise draws (mean $\pm$ standard deviation of one draw) are:

\begin{center}
\begin{tabular}{lcc}
 & slow & fast\\
true density ($10^{11}$ cm$^{-2}$) & 2.00 & 3.00\\
found density & $2.01\pm0.02$ & $3.01\pm0.02$\\
true $\sigma$ ($10^{-16}$ cm$^2$) & 1.20 & 30.0\\
found $\sigma$ & $1.16\pm0.02$ & $29.8\pm0.3$
\end{tabular}
\end{center}

The slow cross section is low by 3\% on average. Part of this is a bias of the procedure: noise-free data already give $1.185\times10^{-16}\,\mathrm{cm^2}$, low by 1.2\%. The rest arises with the noise of these 16 draws and should not be read as a fixed correction. The recovered peaks have rms widths of 0.26 and 0.22 in $\ln\sigma$, although each true species has zero width. Equation~(\ref{detect}) suggests the scale: in noise-free data, broadening a single species of density $N_i$ costs an excess of 4 when $v\simeq4s/(N_i|Pf''|)$. With $|Pf''|=0.818$, evaluated at $6\times10^{-16}\,\mathrm{cm^2}$, the widths $\sqrt v$ are 0.25 and 0.21. This gives the common scale only, not each width separately, since the two peaks share one excess and one smoothing parameter. Noise-free data give 0.21 for both peaks, and the slow width averages 0.21 over 300 draws, so the closeness of 0.25 to 0.26 is an accident of the 16 draws. Such widths must not be read as physical spreads.

For the resolution scan, two equal species share $N=5\times10^{11}\,\mathrm{cm^{-2}}$ about a central cross section of $6\times10^{-16}\,\mathrm{cm^2}$. The detection limit is
\begin{equation}
D_*=\sqrt{\frac{24(2.586\times10^9)}{(5\times10^{11})(0.8183)}}=0.39,
\qquad e^{D_*}=1.48 .
\end{equation}
Direct one-species fits test the law. They give $\Delta\chi^2=8.87$ at $D_*$, against 9, and 135.8 at $2D_*$, against 144. The relative deficits, 1.5\% and 5.7\%, grow about fourfold when $D$ doubles, as expected when terms of order $D^4$ are omitted from the residual.

A pair is counted as split when the valley lies below half the lower peak and each side holds at least 15\% of the density. With total density, centre and noise level held fixed, the counts are:

\begin{center}
\begin{tabular}{lccccccc}
ratio of $\sigma$ & 1 & 1.5 & 2.5 & 4 & 6 & 10 & 25\\
split, of 16 & 0 & 0 & 0 & 11 & 16 & 16 & 16
\end{tabular}
\end{center}

The cutoff $\omega_c=3.42$ suggests a ratio $e^{\pi/\omega_c}=2.5$, but no draw was split there. Splitting begins between ratios 2.5 and 4 and occurred in every draw from ratio 6 upward, while a ratio of about 1.5 already shifts the component along $Pf''$ by three standard deviations from its one-species value. The control at ratio 1 gave no false split; with 16 draws, a false-split rate up to about 17\% is still compatible with that at 95\% confidence. Other noise levels, densities or windows require a new scan.

\section{Cost and numerical stability}

Forming $A^TA$ costs of order $mp^2$ operations, once. A solve with $p_f$ free nodes costs of order $p_f^3$, and each gradient of order $p^2$. Finite termination does not guarantee a small number of solves; starting from the previous $w$ makes use of the similarity between neighbouring values of $\lambda$.

The matrix $A^TA$ squares the condition number of $A$. The smoothing term controls this at moderate $\lambda$, but the search must not run to $\lambda=0$. If smaller values are needed, apply an orthogonal factorization to the free columns of $A$ stacked on $\lambda L$. At the chosen $\lambda=4.3$ of the first data set, the weights agreed with an independent nonnegative solver to 0.1 cm$^{-2}$.

The value of $\lambda$ belongs to its grid. Since $w_j\simeq hg(y_j)$, one has $Lw\simeq h^3g''$ and $|Lw|^2\simeq h^5\int(g'')^2dy$ for smooth $g$. When the peaks span many nodes, keeping the same penalty on $g$ after a change of grid requires $\lambda^2\propto h^{-5}$. On a coarse grid this scaling is only approximate, and $\lambda$ should be found again by Eq.~(\ref{rule}).

\section{Failure modes and real oxides}

\textbf{Window edges.} If $\sigma F_{\max}\ll1$, the response is $w\sigma F$ and only the product $w\sigma$ is determined. If $\sigma F_{\min}\gg1$, it is a constant and only $w$ is determined. A species outside the grid appears as a peak at or next to its edge, so the position of such a peak should not be reported as a cross section. Below the grid of the example the fit stays good; above it, where the last node has only $\sigma F_{\min}=1$, the misfit also grows, to about 290 for $10^{11}\,\mathrm{cm^{-2}}$ at $3\times10^{-13}\,\mathrm{cm^2}$ in noise-free data.

\textbf{Trap creation.} A yield of $10^{-7}$ filled new traps per injected electron, an assumed value, adds $10^{10}\,\mathrm{cm^{-2}}$ at the last fluence. In noise-free data the created traps appear mainly as a separate peak of about $9\times10^{9}\,\mathrm{cm^{-2}}$ at the low edge of the grid. Counted together with the slow peak, it raises the slow density by 5\% and lowers the mean cross section by 11\%, relative to the same inversion without creation; the slow peak alone changes by about $+1\%$ in density and $-2\%$ in cross section. A yield of $2.6\times10^{-8}$ already equals the noise at the last point.

\textbf{Emission.} Let $\eta$ be the emission rate divided by $J/q$, with $J$ held constant during the injection. Then
\begin{equation}
\frac{dn}{dF}=\sigma(N-n)-\eta n=(\sigma+\eta)\left[\frac{\sigma N}{\sigma+\eta}-n\right].
\end{equation}
The curve keeps its shape, with $\sigma'=\sigma+\eta$ and $N'=\sigma N/(\sigma+\eta)$, so a good fit cannot reveal the error. For an attempt rate $\nu_0=10^{13}\,\mathrm{s^{-1}}$ and an allowed emission rate $e_1=0.01\,\sigma J/q$, thermal emission at 300 K requires a depth above $k_BT\ln(\nu_0/e_1)\approx1.1$ eV for the slow species. For tunnelling from depth $B$ through a triangular barrier in field $\mathcal E$, with mass $m_t$, the exponent is
\begin{equation}
S=\frac2\hbar\int_0^{B/q\mathcal E}\!\!\sqrt{2m_t(B-q\mathcal Ez)}\,dz
=\frac{4\sqrt{2m_t}\,B^{3/2}}{3\hbar q\mathcal E}.
\end{equation}
Setting $\nu_0e^{-S}=e_1$ with $m_t$ half the free electron mass gives about 1.5 eV at the highest field considered below. Shallower traps need a model with emission. These depths apply to neutral traps far from the electrodes. The field lowers the barrier of a Coulombic trap, which must therefore be deeper to hold its electron against thermal emission, and a trap within a few nanometres of the gate can empty into it even when it is deeper than 1.5 eV.

\textbf{Comparison with real devices.} The example is meant for the rough regime of substrate hot-electron injection into thermal SiO$_2$ on silicon at 2 MV/cm; its trap parameters are chosen, not measured. The 50 nm oxide is far thicker than the gate oxide of scaled logic transistors, where exchange of charge with the electrodes can invalidate the model. Even in the thick oxide, the assumption of constant cross sections is doubtful. With the field at the silicon held fixed, the trapped charge raises the field near the gate by up to $qN/\varepsilon=0.23$ MV/cm. Applying this full change to every trap, with an assumed $\sigma\propto\mathcal E^{-2}$, lowers the recovered slow cross section by 16\% in noise-free data, relative to the same inversion with constant cross sections. This is far more than its 2\% scatter. A centroid at 20 nm instead of 25 nm would multiply all densities by 1.25. Capture removes at most about 0.1\% of the injected flux, so depletion of the beam is negligible here. The noise scatter alone is therefore not an error bar for a real oxide; the numerical output gives the remaining figures.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Oxide thickness 50 nm, centroid 25 nm
Oxide field 2.0 MV/cm, temperature 300 K
Current density 1.0 uA/cm2
Fluence 1.0e+13 to 1.0e+17 cm^-2, 60 points
Largest injected charge 16022 uC/cm2
Injection time 16022 s
Sigma grid 1.0e-17 to 1.0e-13 cm2, 81 nodes
Voltage noise 3.0 mV; density noise 2.586e+09 cm^-2
Full voltage shift 0.5800 V
Largest kernel error against rate equation 4.1e+03 cm^-2
Singular directions above noise 14 of 60
Fourier cutoff 3.424 per unit ln(sigma)
Rough splitting ratio from cutoff 2.50
Projected curvature norm 0.8183
Detection separation D* 0.3895, ratio 1.476
One-species misfit at D* 8.867 (law 9), at 2D* 135.75 (law 144)
First draw: lambda 4.289 (weights in 1e11 cm^-2)
First draw: minimum chi2 71.54, chosen chi2 75.55
First draw: chi2 at lambda 0.1, 1, 10, 100: 71.59, 72.92, 79.17, 119.61
Mean chi2 excess of truth over 16 draws 6.80
Difference from library solver 9.8e-02 cm^-2
Without positivity: lowest/highest weight -0.309
Slow true: N 2.00e+11 cm^-2, sigma 1.20e-16 cm2
Slow found: N 2.010e+11 +- 2.2e+09 cm^-2
Slow found: sigma 1.163e-16 +- 2.0e-18 cm2
Slow found: mean rms width in ln(sigma) 0.256
Fast true: N 3.00e+11 cm^-2, sigma 3.00e-15 cm2
Fast found: N 3.010e+11 +- 1.5e+09 cm^-2
Fast found: sigma 2.979e-15 +- 3.1e-17 cm2
Fast found: mean rms width in ln(sigma) 0.215
Scan: total density 5.0e+11 cm^-2, central sigma 6.0e-16 cm2
Sigma ratio 1.0: split in 0 of 16 draws
Sigma ratio 1.5: split in 0 of 16 draws
Sigma ratio 2.5: split in 0 of 16 draws
Sigma ratio 4.0: split in 11 of 16 draws
Sigma ratio 6.0: split in 16 of 16 draws
Sigma ratio 10.0: split in 16 of 16 draws
Sigma ratio 25.0: split in 16 of 16 draws
Field change by trapped charge, upper size 0.232 MV/cm
Assumed sigma-field exponent -2.0; generation yield 1.0e-07
Baseline, noise-free slow clump: N 1.996e+11 cm^-2, sigma 1.185e-16 cm2
Field feedback, noise-free slow clump: N 1.987e+11 cm^-2, sigma 9.984e-17 cm2
Trap generation, noise-free slow clump: N 2.097e+11 cm^-2, sigma 1.054e-16 cm2
Generated density at last fluence 1.00e+10 cm^-2
Generation yield equal to noise at last fluence 2.59e-08
Assumed attempt rate 1.0e+13 s^-1, tunnel mass 0.50 m_e
Depth for 1% thermal emission effect 1.079 eV
Depth for 1% tunnelling effect 1.549 eV
Density factor if centroid is 20 nm 1.250
Largest fraction of injected flux captured 9.24e-04
\end{verbatim}
